# Static polarisation and screening in a two-dimensional electron layer, part 2

Electrons in a silicon inversion layer screen the charges that scatter them. The problem is to find how strongly a static potential of wave vector \(\mathbf q\) is screened, and over what range of \(q\) the screening strength is the same.

The first half treats independent electrons in a plane at \(T=0\), with isotropic mass \(m\) and energy \(\varepsilon_{\mathbf k}=\hbar^2k^2/2m\). Each wave vector can be occupied \(g=g_sg_v\) times, counting spins and equivalent valleys. The occupation \(f(\mathbf k)\) is 1 for \(k<k_F\) and 0 for \(k>k_F\), and \(E_F=\hbar^2k_F^2/2m\). The polarisation \(\Pi(q)\) is defined by \(\delta n(\mathbf r)=-\Pi(q)\,U(\mathbf r)\), where \(\delta n\) is the density response and \(U\) is the total potential energy, including the field of the displaced electrons.

Part (a) found

\[
\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\,
\frac{f(\mathbf k)-f(\mathbf k+\mathbf q)}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}} .
\tag{1}
\]

As \(q\to0\) this tends to the density of states per area and energy, \(D_0=gm/(2\pi\hbar^2)\).

With \(\mathbf q\) along \(x\), \(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=(\hbar^2q/m)(k_x+q/2)\). Part (b) showed that the two terms of (1) contribute equally, so that

\[
\Pi(q)=2g\,\mathrm P\!\!\int\frac{d^2k}{(2\pi)^2}\,
\frac{m\,f(\mathbf k)}{\hbar^2q\,(k_x+q/2)} .
\tag{2}
\]

Here P denotes the principal value, taken with a strip removed symmetrically about the pole at \(k_x=-q/2\).

In part (c), integrating over \(k_y\) gave the chord of the Fermi disc, \(2\sqrt{k_F^2-k_x^2}\). With \(k_x=k_Fx\) and \(u=q/2k_F\),

\[
\frac{\Pi}{D_0}=\frac{I(u)}{\pi u},\qquad
I(u)=\mathrm P\!\!\int_{-1}^{1}\frac{\sqrt{1-x^2}}{x+u}\,dx .
\tag{3}
\]

Part (d) asks for \(I(u)\) for all \(u>0\), and for the resulting \(\Pi(q)\). Its solution follows.

**Solution.** Write the root as \((1-x^2)/\sqrt{1-x^2}\) and divide the numerator by \(x+u\). Since \((x+u)(x-u)=x^2-u^2\),

\[
1-x^2=(1-u^2)-(x+u)(x-u).
\]

This gives

\[
I=(1-u^2)\,J-\int_{-1}^{1}\frac{x-u}{\sqrt{1-x^2}}\,dx,\qquad
J=\mathrm P\!\!\int_{-1}^1\frac{dx}{(x+u)\sqrt{1-x^2}} .
\]

In the middle integral the term in \(x\) is odd and vanishes, and \(\int_{-1}^1dx/\sqrt{1-x^2}=\pi\). Hence

\[
I=\pi u+(1-u^2)J .
\]

For \(J\), set \(x=\cos\theta\) and then \(t=\tan(\theta/2)\), so that \(\cos\theta=(1-t^2)/(1+t^2)\) and \(d\theta=2\,dt/(1+t^2)\):

\[
J=\mathrm P\!\!\int_0^\pi\frac{d\theta}{u+\cos\theta}
=\mathrm P\!\!\int_0^\infty\frac{2\,dt}{(1+u)-(1-u)t^2}.
\]

A smooth change of variable keeps the principal value at a simple pole. The two edges of the excluded interval remain equally far from the pole to leading order, so the logarithm of the ratio of their distances tends to zero.

*Case \(0<u<1\).* Let \(a^2=(1+u)/(1-u)\). Then

\[
J=\frac{2}{1-u}\,\mathrm P\!\!\int_0^\infty\frac{dt}{a^2-t^2},
\]

and the integrand has the antiderivative \((1/2a)\ln|(a+t)/(a-t)|\), which vanishes at \(t=0\) and as \(t\to\infty\). Excluding \(a-\eta<t<a+\eta\) leaves

\[
\frac1{2a}\left[\ln\frac{2a-\eta}{\eta}-\ln\frac{2a+\eta}{\eta}\right]
=\frac1{2a}\ln\frac{2a-\eta}{2a+\eta}\;\to\;0 .
\]

So \(J=0\) and \(I=\pi u\).

*Case \(u>1\).* There is no pole, and

\[
J=\int_0^\infty\frac{2\,dt}{(u+1)+(u-1)t^2}
=\frac{2}{\sqrt{(u+1)(u-1)}}\,\frac\pi2=\frac{\pi}{\sqrt{u^2-1}} .
\]

Because \(1-u^2=-(u^2-1)\), this gives \(I=\pi\left(u-\sqrt{u^2-1}\right)\).

*Case \(u=1\).* The integrand is \(\sqrt{(1-x)/(1+x)}=(1-x)/\sqrt{1-x^2}\), whose integral is \(\pi\). This joins both other cases.

Dividing by \(\pi u\),

\[
\Pi(q)=
\begin{cases}
D_0, & q\le 2k_F,\\[4pt]
D_0\left[1-\sqrt{1-(2k_F/q)^2}\,\right], & q>2k_F .
\end{cases}
\tag{4}
\]

The value at \(q\to0\) found in part (a) thus holds up to \(2k_F\).

A calculation that does not use perturbation theory supports this. Electrons were placed in a cosine potential of amplitude \(0.01\,E_F\), the Hamiltonian was diagonalised, and the density wave was read off. The ratio \(\Pi/D_0\) came out as 1.0000 at \(q/k_F=0.7\), 1.1 and 1.7, and as 0.2546 at \(q/k_F=3\), where (4) also gives 0.2546.

### (e) Explain where the constancy comes from, whether it survives in one and three dimensions, and what happens beyond \(2k_F\).

**Solution.** By (2), each occupied state is weighted by an inverse energy difference that carries a factor \(1/q\). The remaining integral over the disc, with its positive and negative contributions on the two sides of the pole, grows in proportion to \(q\). The two dependences cancel. That linear growth belongs to the semicircular chord.

In other dimensions the derivation up to (3) is the same, but the chord is replaced by another cross-section of the Fermi body. It is a constant in one dimension and a disc of area proportional to \(1-x^2\) in three. With \(L=\ln[(1+u)/(1-u)]\) and \(u<1\),

\[
\mathrm P\!\!\int_{-1}^1\frac{dx}{x+u}=L,\qquad
\mathrm P\!\!\int_{-1}^1\frac{1-x^2}{x+u}\,dx=(1-u^2)L+2u .
\]

The second integral uses the same division of \(1-x^2\) as before. For small \(u\), \(L\approx2u\), so the integrals tend to \(2u\) and \(4u\). The polarisations relative to their long-wave values are

\[
\text{1D: }\frac{L}{2u},\qquad
\text{3D: }\frac{(1-u^2)L+2u}{4u}.
\]

At \(q=k_F\) these are 1.099 and 0.912, against 1.000 in two dimensions. Below \(2k_F\) the response rises with \(q\) in one dimension and falls in three.

Equation (4) has a further consequence. Below \(2k_F\) the polarisation does not contain \(k_F\). If electrons are added in a thin ring at the edge of the disc, \(\Pi(q)\) does not change so long as \(q<2k_F\). This holds for each spin and valley species separately. If the species had different Fermi wave vectors, their polarisations would add, and the common plateau would end at twice the smallest one.

For \(q>2k_F\) the line \(k_x=-q/2\) misses the disc. Every occupied state must then be raised by at least \((\hbar^2q/m)(q/2-k_F)\) to be mixed with its partner at \(\mathbf k+\mathbf q\), and the response weakens. Just beyond the edge, put \(u=1+\delta\) with \(\delta\ll1\). Then \(1-1/u^2\approx2\delta\) and

\[
\frac{\Pi}{D_0}\approx1-\sqrt{2\delta}.
\]

The slope is zero on the left of \(2k_F\) and infinite on the right. At \(\delta=0.001\) the drop is already 0.0447.

Far beyond the edge, \(\sqrt{1-1/u^2}\approx1-1/(2u^2)\), so \(\Pi\approx D_0/(2u^2)\). The sheet density is \(n=D_0E_F\), and a free electron of wave vector \(q\) has energy \(\varepsilon_q=4u^2E_F\). The limit is therefore \(2n/\varepsilon_q\), the response of electrons whose own motion is negligible. At \(u=2\) it gives 0.125, while the full result is 0.134.

## Second half: screening in a silicon inversion layer

The first half gives the following. For a plane of electrons with mass \(m\), degeneracy \(g\), Fermi wave vector \(k_F\) and Fermi energy \(E_F\), the density response to the total potential energy \(U\) is \(\delta n=-\Pi U\). With \(u=q/2k_F\) and \(D_0=gm/(2\pi\hbar^2)\), the polarisation at \(T=0\) is \(\Pi=D_0\) for \(u\le1\) and \(\Pi=D_0[1-\sqrt{1-1/u^2}]\) for \(u>1\). The sheet density is \(n=D_0E_F\).

### (f) Find the screened potential of a thin sheet at the Si/SiO₂ boundary. Which measure of screening is independent of \(q\)?

**Solution.** Let silicon, with relative permittivity \(\kappa_s\), fill \(z>0\) and oxide, with \(\kappa_o\), fill \(z<0\). The sheet at \(z=0\) carries the charge density \(\sigma\cos qx\). Away from the sheet the electrostatic potential obeys Laplace's equation and decays, so it is \(\phi_0e^{-q|z|}\cos qx\). The jump of the electric displacement equals the surface charge:

\[
\varepsilon_0(\kappa_s+\kappa_o)\,q\,\phi_0=\sigma .
\]

For electrons \(\sigma=-e\,\delta n\), and the potential energy is \(-e\phi_0\). The two minus signs cancel, and a density wave \(\delta n\) produces the potential energy

\[
v(q)\,\delta n,\qquad v(q)=\frac{e^2}{2\varepsilon_0\bar\kappa\,q},\qquad
\bar\kappa=\frac{\kappa_s+\kappa_o}2 .
\]

Let \(U_{\rm ext}\) be the potential energy that the outside charges would produce between these dielectrics without the response of the sheet. In mean field each electron feels the sum

\[
U=U_{\rm ext}+v\,\delta n=U_{\rm ext}-v\Pi U .
\]

Collecting the terms in \(U\),

\[
U=\frac{U_{\rm ext}}{\epsilon(q)},\qquad
\epsilon(q)=1+v\Pi=1+\frac{q_s(q)}q,\qquad
q_s(q)=\frac{e^2\,\Pi(q)}{2\varepsilon_0\bar\kappa} .
\tag{5}
\]

For \(q\le2k_F\) the screening wave vector takes the constant value

\[
q_{TF}=\frac{e^2D_0}{2\varepsilon_0\bar\kappa}
=\frac{g\,m\,e^2}{4\pi\varepsilon_0\bar\kappa\hbar^2}=\frac g{a^*},\qquad
a^*=\frac{4\pi\varepsilon_0\bar\kappa\hbar^2}{me^2} .
\]

The statement that screening is independent of wave vector below \(2k_F\) is thus true of \(\Pi\) and, for a thin sheet in mean field, of \(q_s\). It is not true of the dielectric function, which is \(1+q_{TF}/q\) and grows without limit as \(q\to0\).

For a charge in the plane of the sheet, \(U_{\rm ext}\) is proportional to \(1/q\), and the screened potential is proportional to \(1/(q+q_{TF})\). Its long-wave divergence has gone. On the plateau \(q_{TF}\) also does not depend on the electron density, if \(m\), \(g\) and \(\bar\kappa\) are held fixed. A denser sheet has more electrons, but the same number of states at the Fermi energy.

### (g) Evaluate the ideal result for a Si(001) inversion layer. Which wave vectors matter for elastic scattering?

**Solution.** The following are rough typical values. Two valleys are occupied, with isotropic in-plane mass \(0.19\,m_e\), so \(g=4\). The permittivities are 11.7 and 3.9, with mean 7.80. The density is \(n=2.00\times10^{12}\ \mathrm{cm^{-2}}=0.0200\ \mathrm{nm^{-2}}\).

The Fermi disc holds \(n=g\,\pi k_F^2/(2\pi)^2=gk_F^2/4\pi\), so

\[
k_F=\sqrt{\frac{4\pi n}g}=\sqrt{\pi\times0.0200}\ \mathrm{nm^{-1}}=0.2507\ \mathrm{nm^{-1}},
\qquad 2k_F=0.501\ \mathrm{nm^{-1}} .
\]

The density of states is \(1.587\times10^{14}\ \mathrm{eV^{-1}cm^{-2}}\), and

\[
E_F=\frac n{D_0}=\frac{2.00\times10^{12}}{1.587\times10^{14}}\ \mathrm{eV}=12.6\ \mathrm{meV}.
\]

The effective Bohr radius is \(a^*=2.172\) nm. Hence \(q_{TF}=4/a^*=1.84\ \mathrm{nm^{-1}}\), which corresponds to a length of 0.54 nm, and \(q_{TF}/2k_F=3.67\). Equation (5) gives:

| \(q/2k_F\) | \(\Pi/D_0\) | \(\epsilon\) | \(1/\epsilon^2\) |
|---|---|---|---|
| 0.25 | 1.000 | 15.7 | 0.004 |
| 0.50 | 1.000 | 8.35 | 0.014 |
| 1.00 | 1.000 | 4.67 | 0.046 |
| 1.25 | 0.400 | 2.18 | 0.211 |
| 2.00 | 0.134 | 1.25 | 0.644 |

The dielectric function was also found by solving the mean-field problem self-consistently in a weak external cosine of amplitude \(0.03\,E_F\). This gave 7.678 at \(q=1.1\,k_F\) and 1.624 at \(q=3\,k_F\), in agreement with (5) to the digits shown.

In elastic scattering at \(T=0\) an electron moves from one point of the Fermi circle to another. If its direction turns by \(\theta\), the wave-vector transfer is the chord

\[
q=2k_F\sin(\theta/2)\le2k_F .
\]

Every such event lies on the plateau, and direct backscattering lies at its edge. In the Born approximation the scattering rate is proportional to the square of the potential, so for a given external potential screening reduces it by \(1/\epsilon^2\).

For a charge in the plane, the screened amplitude \(1/(q+q_{TF})\) changes only moderately over the whole range. Its values at \(q=0\) and \(q=2k_F\) differ by the factor \((1.841+0.501)/1.841=1.27\). The rate goes as the square of the amplitude, so in this ideal model it is larger for small angles than for backscattering by a factor of about 1.6. Without screening it would diverge at small angles.

### (h) How does a finite temperature alter the plateau?

**Solution.** Equation (1) is linear in the occupation, and a Fermi function is a weighted sum of step functions:

\[
f(\varepsilon)=\int_\varepsilon^\infty w(E)\,dE,\qquad
w(E)=-\frac{\partial f}{\partial E}=\frac1{4k_BT\cosh^2[(E-\mu)/2k_BT]} .
\]

The polarisation is therefore the same weighted sum of zero-temperature results with Fermi energy \(E\),

\[
\Pi(q,T)=\int_0^\infty w(E)\,\Pi(q;E)\,dE .
\]

The integral starts at zero because a negative Fermi energy means an empty band. At fixed density the chemical potential \(\mu\) follows from

\[
D_0E_F=D_0\int_0^\infty\frac{d\varepsilon}{e^{(\varepsilon-\mu)/k_BT}+1}
=D_0k_BT\ln\left(1+e^{\mu/k_BT}\right),
\]

so that \(e^{\mu/k_BT}=e^{E_F/k_BT}-1\).

*Long waves.* As \(q\to0\), \(\Pi(q;E)=D_0\) for every \(E>0\). The total weight above zero is \(f(0)\), and

\[
\frac{\Pi(0,T)}{D_0}=\frac1{1+e^{-\mu/k_BT}}
=\frac{e^{\mu/k_BT}}{e^{\mu/k_BT}+1}=1-e^{-E_F/k_BT}.
\]

*At \(q=2k_F\).* A disc of Fermi energy \(E\) has squared radius \(k_F^2E/E_F\). If \(E\ge E_F\), this \(q\) lies on its plateau. If \(E<E_F\), it lies beyond the edge and \(\Pi(q;E)/D_0=1-\sqrt{1-E/E_F}\). At low temperature \(\mu\) differs from \(E_F\), and the total weight from 1, by exponentially small amounts. With \(y=(E_F-E)/k_BT\),

\[
1-\frac{\Pi(2k_F,T)}{D_0}\approx C\sqrt{\frac{k_BT}{E_F}},\qquad
C=\int_0^\infty\frac{\sqrt y\,dy}{4\cosh^2(y/2)} .
\]

The weight in \(C\) is \(-d/dy\,(e^y+1)^{-1}\), so integration by parts gives

\[
C=\frac12\int_0^\infty\frac{y^{-1/2}}{e^y+1}\,dy
=\frac12\sum_{j=1}^\infty(-1)^{j-1}\int_0^\infty y^{-1/2}e^{-jy}\,dy
=\frac{\sqrt\pi}2\sum_{j=1}^\infty\frac{(-1)^{j-1}}{\sqrt j}=0.536 .
\]

The boundary terms vanish, and \(\int_0^\infty y^{-1/2}e^{-jy}dy=\sqrt{\pi/j}\). Sum and integral may be exchanged because the partial sums of the alternating series lie between 0 and \(e^{-y}\).

At 4.2 K, \(k_BT=0.362\) meV and \(k_BT/E_F=0.0287\). The loss is \(0.536\sqrt{0.0287}=0.091\), and the full average gives \(\Pi/D_0=0.909\). A temperature of 3% of the Fermi energy thus removes 9% of the polarisation at \(2k_F\), because the infinite slope on one side of the edge turns a small spread in energy into its square root.

At \(q=k_F\) the same average gives 1.0000. There, discs with \(E<E_F/4\) are the ones that fall short, and their weight is exponentially small. In general the plateau survives at those \(q<2k_F\) for which \(k_BT\ll E_F(1-u^2)\).

At 300 K, \(k_BT=25.9\) meV is twice \(E_F\). With one subband, \(\Pi/D_0\) is \(1-e^{-1/2.052}=0.386\) for long waves and 0.313 at \(2k_F\). The electrons are no longer degenerate, and the zero-temperature value \(D_0\) fails as an estimate at every \(q\).

### (i) The electrons form a layer of finite thickness. Does \(q_s\) remain constant?

**Solution.** Consider first a sheet of charge at depth \(z'\) in the silicon. At depth \(z\) its potential is proportional to

\[
\frac1{2\kappa_sq}\left[e^{-q|z-z'|}+r\,e^{-q(z+z')}\right],
\]

where the second term comes from the charge induced at the oxide. In the oxide the potential is \((1+r)e^{-qz'}e^{qz}/(2\kappa_sq)\), which makes it continuous at \(z=0\). Continuity of the displacement requires \(\kappa_s(1-r)=\kappa_o(1+r)\), hence

\[
r=\frac{\kappa_s-\kappa_o}{\kappa_s+\kappa_o}=0.5 .
\]

Let all electrons occupy one subband with normalised depth profile \(\rho(z)\), and suppose that the weak potential does not change this profile. The motion along the layer then responds to the potential averaged over \(\rho\), and \(\Pi\) is unchanged. The interaction must be averaged over the depths of both charges, so \(v\) becomes \(vF\) with

\[
F(q)=\frac{\bar\kappa}{\kappa_s}\iint\rho(z)\rho(z')\left[e^{-q|z-z'|}+r\,e^{-q(z+z')}\right]dz\,dz' .
\]

As \(q\to0\) the bracket tends to \(1+r=\kappa_s/\bar\kappa\) and \(F\to1\). For larger \(q\) the exponentials reduce it. The screening wave vector is now

\[
q_s(q)=q_{TF}\,F(q)\qquad(q\le2k_F),
\]

and it depends on \(q\) although the polarisation does not.

The profile was computed from the Schrödinger equation with mass \(0.916\,m_e\) normal to the interface and an impenetrable oxide. The potential is that of the electrons themselves and of a depletion charge of \(4\times10^{11}\ \mathrm{cm^{-2}}\). Image and exchange-correlation potentials are left out. The mean distance from the oxide is 2.1 nm, and \(F=0.638\) at \(k_F\) and 0.463 at \(2k_F\). Thus \(q_s\) falls from \(1.84\ \mathrm{nm^{-1}}\) for long waves to \(0.463\times1.841=0.85\ \mathrm{nm^{-1}}\) at \(2k_F\), and \(\epsilon(2k_F)\) falls from 4.67 to 2.70.

The next subband of the same valleys lies 28.7 meV above the lowest. This exceeds \(E_F\), so one subband is occupied at \(T=0\). The lowest subband of the other valleys also lies at 28.7 meV. Nothing in the model requires this agreement: in a given potential the second gap depends on the lighter mass \(0.19\,m_e\), which those valleys present normal to the interface, and the first does not. At 300 K both gaps are comparable with \(k_BT\), and the other valleys together have a larger density of states. Most electrons then occupy higher subbands, so the one-subband figures of part (h) show the effect of temperature but do not describe the actual layer there.

### (j) How large are the remaining corrections, and how does the result stand beside a real device?

**Solution.** Three further effects can be estimated for the same layer, each applied separately to the ideal sheet.

*Disorder.* A mobility of \(5000\ \mathrm{cm^2/Vs}\) gives a scattering time \(\tau=m\times\text{mobility}/e\) and a level width \(\hbar/2\tau=0.61\) meV, or 4.8% of \(E_F\). Averaging \(\Pi(2k_F;E)\) over a Lorentzian of this half-width, centred at \(E_F\), gives \(0.86\,D_0\). This is a rough estimate. It uses the transport time for the level width and ignores other effects of disorder on the response.

*Exchange.* Mean field neglects the tendency of like electrons to avoid each other. The ratio \(r_s=1/(a^*\sqrt{\pi n})=1.84\) is not small, so the correction need not be small either. The Hubbard approximation, taken here without derivation, replaces \(v\Pi\) in \(\epsilon\) by \(v\Pi(1-G)\) for the potential felt by an electron, with

\[
G(q)=\frac{q}{g\sqrt{q^2+k_F^2}},\qquad G(2k_F)=\frac{2}{4\sqrt5}=0.224 .
\]

Then \(\epsilon(2k_F)=1+3.673\times0.776=3.85\), instead of 4.67.

*Gate.* A metal gate behind an oxide of thickness \(d\) forces the potential to zero at \(z=-d\). In the oxide it varies as \(\sinh q(z+d)\), whose relative slope at the interface is \(q\coth qd\) instead of \(q\). So \(\kappa_o\) is replaced by \(\kappa_o\coth qd\) in \(\bar\kappa\). For \(d=10\) nm this lowers \(v\) by 4% at \(q=k_F/2\) and by about 0.002% at \(2k_F\). The effect is strong only for \(qd\ll1\). There \(q\coth qd\) tends to \(1/d\), so \(v\) tends to the finite value \(e^2d/(\varepsilon_0\kappa_o)\), and the dielectric function no longer grows without limit as it does in part (f).

Thickness, a temperature of 4.2 K and the Hubbard factor, taken together as independent factors, give

\[
\epsilon(2k_F)=1+3.673\times0.463\times0.909\times0.776=2.20 .
\]

For a given subband-averaged external potential, the backscattering rate is then larger than in the ideal model by \((4.673/2.201)^2\approx4.5\). Most of this change comes from the thickness. But the thickness also weakens the averaged external potential itself. For a charge at the interface, the average of \(e^{-qz}\) over the profile is 0.393 at \(2k_F\). The net ratio is then \(0.393^2\times4.51\approx0.70\), so for such a charge the backscattering rate is smaller than in the ideal model.

The chosen density and mobility are in the rough range of a silicon transistor studied at liquid-helium temperature. There the flat polarisation is a fair description except near \(2k_F\), while a constant \(q_s\) is not. A transistor in ordinary use differs more. It works near 300 K, its mobility is roughly a few hundred \(\mathrm{cm^2/Vs}\), far below the value used here, and in strong inversion its density may approach \(10^{13}\ \mathrm{cm^{-2}}\). At the density of this example and with one subband, the assumption \(T=0\) overstates the long-wave polarisation at 300 K by a factor \(1/0.386\approx2.6\). Within the one-subband formula this factor is closer to 1 at higher density, where \(E_F\) is larger. With several occupied subbands the factor changes, because each of them adds to the polarisation. At the density of this example the total stays well below the \(D_0\) of the lowest subband, but at \(10^{13}\ \mathrm{cm^{-2}}\) it exceeds it. For such a device the thermal average of part (h), extended to several subbands, has to replace the constant \(D_0\). The numerical output lists most of the values used here.

## Table of computed values

```
INPUT (rough values, Si(001) inversion layer)
electron density            2.00e+12 cm^-2
depletion charge density    4.00e+11 cm^-2
degeneracy g                4
mass in plane, normal       0.19, 0.916 m_e
permittivity Si, SiO2, mean 11.7, 3.9, 7.80
mobility, oxide thickness   5000 cm2/Vs, 10 nm
IDEAL SHEET AT T = 0
kF, 2kF                     0.2507, 0.5013 nm^-1
EF                          12.60 meV
D0                          1.587e+14 eV^-1 cm^-2
effective Bohr radius       2.172 nm
q_TF, screening length 1/q_TF 1.841 nm^-1, 0.543 nm
q_TF/2kF                    3.673
q/2kF   Pi/D0   q_s (nm^-1)   eps    1/eps^2
 0.25   1.0000     1.841     15.691    0.0041
 0.50   1.0000     1.841      8.346    0.0144
 0.75   1.0000     1.841      5.897    0.0288
 1.00   1.0000     1.841      4.673    0.0458
 1.25   0.4000     0.737      2.175    0.2113
 1.50   0.2546     0.469      1.624    0.3794
 2.00   0.1340     0.247      1.246    0.6441
CHECKS BY DIAGONALISATION
q/kF=0.7: Pi/D0 1.0000, formula 1.0000
q/kF=1.1: Pi/D0 1.0000, formula 1.0000
q/kF=1.7: Pi/D0 1.0000, formula 1.0000
q/kF=3.0: Pi/D0 0.2546, formula 0.2546
q/kF=1.1: self-consistent eps 7.678, formula 7.678
q/kF=3.0: self-consistent eps 1.624, formula 1.624
Pi(q=kF)/Pi(q->0) in 1, 2, 3 dimensions: 1.099, 1.000, 0.912
1-Pi/D0 at q/2kF=1.001      0.0447
NEGLECTED EFFECTS
kT at 4.2 K, 300 K          0.362, 25.85 meV
kT/EF at 4.2 K, 300 K       0.0287, 2.052
thermal loss constant       0.5361
Pi/D0 at 4.2 K: q=kF, 2kF   1.0000, 0.9091
Pi/D0 at 300 K, one subband: q->0, 2kF 0.386, 0.313
Hartree gap, same valleys   28.7 meV
Hartree gap, other valleys  28.7 meV
mean distance from oxide    2.09 nm
form factor F at kF, 2kF    0.638, 0.463
eps(2kF) with thickness     2.701
hbar/(2 tau), over EF       0.609 meV, 0.0484
Pi(2kF)/D0 with broadening  0.860
r_s, Hubbard G(2kF)         1.84, 0.224
eps(2kF) with Hubbard G     3.852
gate lowers v(q) at kF/2, 2kF by 4.25, 0.0022 %
eps(2kF), thickness + 4.2 K + Hubbard G 2.201
```
